# Depletion charge in a Fermi-level pinning model: which dipole shift is scaled?: a numerical check

```python
"""
Result under test: depletion charge Qd changes a pinned surface barrier by
    shift = -S*Qd/C,   S = 1/(1 + q*D/C),
where Qd is the actual charge of the pinned junction.
C: insulator capacitance per area; D: interface states per area per eV;
barrier: conduction edge minus Fermi level at the semiconductor surface.
The neutral level lies neutral_depth below the conduction edge.
Internally lengths and charges are SI; energies are in eV.
The independent road solves Poisson's equation by finite differences and
fills the interface states by quadrature of the Fermi function.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

q = const.e
eps0 = const.epsilon_0

# Rough typical inputs for a Ru / hafnium oxide / silicon oxide / n-Si stack.
temperature = 300.0
work = 4.80
affinity = 4.05
gap = 1.12
neutral_depth = 0.55
states = 1.0e17
doping = 1.0e24
nc300 = 2.8e25
nv300 = 2.65e25
k_si, k_low, k_high = 11.7, 3.9, 18.0
t_low, t_high = 0.5e-9, 2.0e-9
eps_si = k_si * eps0
cap = 1 / (t_low / (k_low * eps0) + t_high / (k_high * eps0))


def thermal(temp):
    return const.k * temp / q


def bulk_depth(density, temp=temperature):
    nc = nc300 * (temp / 300.0)**1.5
    return thermal(temp) * np.log(nc / density)


def pinning(state_density):
    return 1 / (1 + q * state_density / cap)


def closed_solution(w=work, d=states, n=doping, temp=temperature,
                    extra_bending=0.0):
    """Closed form: barrier without Qd, final barrier, Qd."""
    s = pinning(d)
    start = s * (w - affinity) + (1 - s) * neutral_depth
    b = start - bulk_depth(n, temp) - thermal(temp) + extra_bending
    assert b > 0
    g = np.sqrt(2 * q * eps_si * n) / cap
    u = -s * g / 2 + np.sqrt((s * g / 2)**2 + b)
    return start, start - s * g * u, cap * g * u


nodes, weights = np.polynomial.legendre.leggauss(80)


def state_charge(barrier, d, width=None):
    """Charge of donor-like states below and acceptor-like states above
    the neutral level. A finite width gives a U-shaped density."""
    vt = thermal(temperature)
    total = 0.0
    for low, high, donor in ((-gap, -neutral_depth, True),
                             (-neutral_depth, 0.0, False)):
        energy = 0.5 * (high - low) * nodes + 0.5 * (high + low)
        weight = 0.5 * (high - low) * weights
        density = np.full_like(energy, d)
        if width is not None:
            density *= 1 + ((energy + neutral_depth) / width)**2
        x = (energy + barrier) / vt
        filling = expit(x) if donor else -expit(-x)
        total += q * np.sum(weight * density * filling)
    return total


def poisson_charge(bending, n):
    """Semiconductor charge from a finite-difference Poisson solution."""
    vt = thermal(temperature)
    p_bulk = nv300 * np.exp(-(gap - bulk_depth(n)) / vt)
    width = np.sqrt(2 * eps_si * bending / (q * n))
    debye = np.sqrt(eps_si * vt / (q * n))
    x = np.linspace(0, width + 20 * debye, 3001)
    h = x[1] - x[0]
    phi = bending * np.clip(1 - x / width, 0, None)**2
    phi[0], phi[-1] = bending, 0.0
    for _ in range(100):
        electrons = n * np.exp(-phi / vt)
        holes = p_bulk * np.exp(phi / vt)
        rho = q * (n - electrons + holes - p_bulk)
        slope = q * (electrons + holes) / vt
        residual = (phi[:-2] - 2 * phi[1:-1] + phi[2:]) / h**2
        residual -= rho[1:-1] / eps_si
        bands = np.zeros((3, len(x) - 2))
        bands[0, 1:] = 1 / h**2
        bands[1] = -2 / h**2 - slope[1:-1] / eps_si
        bands[2, :-1] = 1 / h**2
        step = solve_banded((1, 1), bands, -residual)
        phi[1:-1] += step
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    rho_surface = q * (n - n * np.exp(-bending / vt)
                       + p_bulk * np.exp(bending / vt) - p_bulk)
    return eps_si * (phi[0] - phi[1]) / h + rho_surface * h / 2


def numerical_barrier(w=work, d=states, n=doping, depletion=True,
                      width=None):
    xi = bulk_depth(n)

    def balance(barrier):
        charge = state_charge(barrier, d, width)
        if depletion:
            charge += poisson_charge(barrier - xi, n)
        return w - affinity - barrier - charge / cap

    upper = max(w - affinity, neutral_depth) + 0.01
    return brentq(balance, xi + 0.01, upper, xtol=1e-11)


# State filling, depletion charge, barrier and shift in different regimes.
for barrier in (0.35, 0.55, 0.80):
    linear = -q * states * (neutral_depth - barrier)
    assert abs(state_charge(barrier, states) - linear) < 1e-5 * q * states

largest_error = 0.0
for w, d, n in ((work, states, doping), (5.0, 3e17, 1e23),
                (4.4, 1e17, 1e24), (4.8, 5e16, 3e24)):
    start, final, charge = closed_solution(w, d, n)
    num_start = numerical_barrier(w, d, n, depletion=False)
    num_final = numerical_barrier(w, d, n)
    num_charge = poisson_charge(num_final - bulk_depth(n), n)
    error = abs(num_final - final)
    largest_error = max(largest_error, error)
    # Grid error and exponentially small carrier terms are below these limits.
    assert abs(num_start - start) < 2e-5
    assert error < 2e-5
    assert abs(num_charge / charge - 1) < 5e-4
    ratio = (num_start - num_final) / (num_charge / cap)
    assert abs(ratio / pinning(d) - 1) < 1e-3

# Work-function slope with depletion charge.
s = pinning(states)
start, final, qd = closed_solution()
cd = q * eps_si * doping / qd
slope_formula = 1 / (1 / s + cd / cap)
slope_numeric = (numerical_barrier(w=work + 0.01)
                 - numerical_barrier(w=work - 0.01)) / 0.02
assert abs(slope_numeric / slope_formula - 1) < 1e-3
assert slope_numeric < s


def separate_ratio(w):
    """Ratio of complete shifts in junctions with and without states."""
    pinned = numerical_barrier(w=w)
    pinned_start = numerical_barrier(w=w, depletion=False)
    free = numerical_barrier(w=w, d=0.0)
    return (pinned_start - pinned) / (w - affinity - free), pinned, free


ratio_example, pinned_example, free_example = separate_ratio(work)
assert neutral_depth < pinned_example < free_example
assert ratio_example < s - 1e-3
ratio_low, pinned_low, free_low = separate_ratio(4.4)
assert free_low < pinned_low < neutral_depth
assert ratio_low > s + 1e-3
equal_work = (affinity + neutral_depth
              + poisson_charge(neutral_depth - bulk_depth(doping), doping) / cap)
ratio_equal, pinned_equal, free_equal = separate_ratio(equal_work)
assert abs(pinned_equal - neutral_depth) < 1e-5
assert abs(free_equal - neutral_depth) < 1e-5
assert abs(ratio_equal / s - 1) < 1e-3

# A U-shaped state density is a control for which the simple rule must fail.
u_width = 0.30
u_start = numerical_barrier(w=5.0, depletion=False, width=u_width)
u_final = numerical_barrier(w=5.0, width=u_width)
u_charge = poisson_charge(u_final - bulk_depth(doping), doping)
u_ratio = (u_start - u_final) / (u_charge / cap)
assert abs(u_ratio / s - 1) > 0.05

# Sizes of neglected effects for the worked example.
vt = thermal(temperature)
xi = bulk_depth(doping)
shift = final - start
depletion_width = qd / (q * doping)
total_charge = cap * (work - affinity - final)
field_low = total_charge / (k_low * eps0)
field_high = total_charge / (k_high * eps0)
hole_ratio = nv300 * np.exp(-(gap - final) / vt) / doping

donor_depth = 0.045
donor_factor = 2 * np.exp(donor_depth / vt) / nc300
n_bulk = brentq(lambda n: n * (1 + donor_factor * n) - doping, 0, doping)
xi_partial = vt * np.log(nc300 / n_bulk)


def partial_balance(barrier):
    def net_density(psi):
        factor = np.exp(-psi / vt)
        donors = doping / (1 + donor_factor * n_bulk * factor)
        return donors - n_bulk * factor
    integral = quad(net_density, 0, barrier - xi_partial)[0]
    charge = np.sqrt(2 * q * eps_si * integral)
    return start - s * charge / cap - barrier


partial_final = brentq(partial_balance, xi_partial + 0.01, start)
eta = brentq(lambda y: float(mp.re(-mp.polylog(1.5, -mp.exp(y))))
             - doping / nc300, -10, -1)
degeneracy_change = -vt * eta - xi
hot_start, hot_final, _ = closed_solution(temp=400.0)
narrow_start, narrow_final, _ = closed_solution(extra_bending=0.020)
u_shift = (numerical_barrier(width=u_width)
           - numerical_barrier(depletion=False, width=u_width))
dopant_count = doping * depletion_width**3
fixed_density = 1e16
fixed_final = closed_solution(w=work - q * fixed_density / cap)[1]
work_final = closed_solution(w=work + 0.10)[1]

# Rough inputs for decay of metal states through the two insulating layers.
aff_low, aff_high = 0.95, 2.4
mass_low, mass_high = 0.5, 0.2
decay = 0.0
for thickness, aff, mass in ((t_low, aff_low, mass_low),
                             (t_high, aff_high, mass_high)):
    decay += (2 * thickness / const.hbar
              * np.sqrt(2 * mass * const.m_e * q * (work - aff)))

print(f"Temperature: {temperature:.0f} K")
print(f"Ru work function, rough input: {work:.2f} eV")
print(f"Si electron affinity, rough input: {affinity:.2f} eV")
print(f"Si gap, rough input: {gap:.2f} eV")
print(f"Neutral level below conduction edge: {neutral_depth:.2f} eV")
print(f"Interface-state density: {states/1e4:.2e} cm^-2 eV^-1")
print(f"Donor density: {doping/1e6:.2e} cm^-3")
print(f"Conduction-band effective density: {nc300/1e6:.2e} cm^-3")
print(f"Valence-band effective density: {nv300/1e6:.2e} cm^-3")
print(f"Relative permittivities Si, SiOx, HfO2: {k_si}, {k_low}, {k_high}")
print(f"SiOx and HfO2 thicknesses: {t_low*1e9:.1f}, {t_high*1e9:.1f} nm")
print(f"Stack capacitance C: {cap*100:.4f} uF/cm2")
print(f"State loading qD/C: {q*states/cap:.4f}")
print(f"Pinning factor S: {s:.4f}")
print(f"Thermal voltage: {vt:.5f} V")
print(f"Bulk conduction edge above Fermi level: {xi:.4f} eV")
print(f"Barrier without depletion charge: {start:.4f} eV")
g = np.sqrt(2 * q * eps_si * doping) / cap
print(f"Quadratic coefficient g: {g:.5f} V^0.5")
print(f"Quadratic constant b: {start-xi-vt:.5f} V")
print(f"Quadratic root u: {qd/(cap*g):.5f} V^0.5")
print(f"Depletion charge: {qd*100:.4f} uC/cm2")
print(f"Depletion width Qd/(qN): {depletion_width*1e9:.2f} nm")
print(f"Unpinned dipole shift at this charge: {-qd/cap:.4f} eV")
print(f"Pinned barrier shift: {shift:.4f} eV = {shift*1000:.1f} meV")
print(f"Final barrier, closed form: {final:.4f} eV")
print(f"Final barrier, Poisson solution: {pinned_example:.4f} eV")
print(f"Largest barrier error in four cases: {largest_error*1e6:.2f} ueV")
print(f"State-free junction barrier: {free_example:.4f} eV")
print(f"State-free junction shift: {free_example-work+affinity:.4f} eV")
print(f"Ratio of two complete shifts: {ratio_example:.4f}")
print(f"Same ratio at 4.40 eV work function: {ratio_low:.4f}")
print(f"Work function for exact ratio S: {equal_work:.4f} eV")
print(f"Depletion capacitance: {cd*100:.4f} uF/cm2")
print(f"Work-function slope formula, numeric: {slope_formula:.4f}, {slope_numeric:.4f}")
print(f"U-density control at 5.00 eV, shift/dipole: {u_ratio:.4f}")
print(f"U-density doubling distance: {u_width:.2f} eV")
print(f"Example shift with U-density: {u_shift*1000:.2f} meV")
print(f"Donor depth, rough input: {donor_depth*1000:.0f} meV")
print(f"Ionized bulk donor fraction: {n_bulk/doping:.3f}")
print(f"Shift with incomplete ionization: {(partial_final-start)*1000:.2f} meV")
print(f"Degeneracy change of bulk level: {degeneracy_change*1000:.2f} meV")
print(f"Surface holes divided by donors: {hole_ratio:.2e}")
print(f"Shift at 400 K, other inputs fixed: {(hot_final-hot_start)*1000:.2f} meV")
print(f"Shift with 20 meV more bending: {(narrow_final-narrow_start)*1000:.2f} meV")
print(f"Dopants in one depletion-width cube: {dopant_count:.1f}")
print(f"Rough random-dopant spread of shift: {abs(shift)/np.sqrt(dopant_count)*1000:.1f} meV")
print(f"Fixed positive interface charge density: {fixed_density/1e4:.1e} cm^-2")
print(f"Barrier change from that fixed charge: {(fixed_final-final)*1000:.1f} meV")
print(f"Barrier change for +0.10 eV work function: {(work_final-final)*1000:.1f} meV")
print(f"Fields in SiOx, HfO2: {field_low/1e8:.3f}, {field_high/1e8:.3f} MV/cm")
print(f"Oxide affinities SiOx, HfO2, rough: {aff_low:.2f}, {aff_high:.2f} eV")
print(f"Tunnelling masses SiOx, HfO2, rough: {mass_low:.1f}, {mass_high:.1f} m_e")
print(f"Metal-state probability decay factor: {np.exp(-decay):.2e}")
print("success")
```

It prints:

```
Temperature: 300 K
Ru work function, rough input: 4.80 eV
Si electron affinity, rough input: 4.05 eV
Si gap, rough input: 1.12 eV
Neutral level below conduction edge: 0.55 eV
Interface-state density: 1.00e+13 cm^-2 eV^-1
Donor density: 1.00e+18 cm^-3
Conduction-band effective density: 2.80e+19 cm^-3
Valence-band effective density: 2.65e+19 cm^-3
Relative permittivities Si, SiOx, HfO2: 11.7, 3.9, 18.0
SiOx and HfO2 thicknesses: 0.5, 2.0 nm
Stack capacitance C: 3.6998 uF/cm2
State loading qD/C: 0.4330
Pinning factor S: 0.6978
Thermal voltage: 0.02585 V
Bulk conduction edge above Fermi level: 0.0861 eV
Barrier without depletion charge: 0.6896 eV
Quadratic coefficient g: 0.15573 V^0.5
Quadratic constant b: 0.57757 V
Quadratic root u: 0.70758 V^0.5
Depletion charge: 0.4077 uC/cm2
Depletion width Qd/(qN): 25.45 nm
Unpinned dipole shift at this charge: -0.1102 eV
Pinned barrier shift: -0.0769 eV = -76.9 meV
Final barrier, closed form: 0.6127 eV
Final barrier, Poisson solution: 0.6127 eV
Largest barrier error in four cases: 0.09 ueV
State-free junction barrier: 0.6371 eV
State-free junction shift: -0.1129 eV
Ratio of two complete shifts: 0.6814
Same ratio at 4.40 eV work function: 0.8294
Work function for exact ratio S: 4.7031 eV
Depletion capacitance: 0.4071 uF/cm2
Work-function slope formula, numeric: 0.6481, 0.6481
U-density control at 5.00 eV, shift/dipole: 0.5946
U-density doubling distance: 0.30 eV
Example shift with U-density: -73.76 meV
Donor depth, rough input: 45 meV
Ionized bulk donor fraction: 0.763
Shift with incomplete ionization: -76.33 meV
Degeneracy change of bulk level: -0.33 meV
Surface holes divided by donors: 7.95e-08
Shift at 400 K, other inputs fixed: -73.08 meV
Shift with 20 meV more bending: -78.31 meV
Dopants in one depletion-width cube: 16.5
Rough random-dopant spread of shift: 18.9 meV
Fixed positive interface charge density: 1.0e+12 cm^-2
Barrier change from that fixed charge: -28.0 meV
Barrier change for +0.10 eV work function: 64.9 meV
Fields in SiOx, HfO2: 1.471, 0.319 MV/cm
Oxide affinities SiOx, HfO2, rough: 0.95, 2.40 eV
Tunnelling masses SiOx, HfO2, rough: 0.5, 0.2 m_e
Metal-state probability decay factor: 5.58e-10
success
```
